# Equivalent oxide thickness of an HfO2 film on SiO2: a program that tests the result

```python
"""Equivalent oxide thickness (EOT) of a planar HfO2/SiO2 stack.

Result under test: EOT = t_s + (eps_s / eps_h) * t_h.
t_s, t_h: thicknesses of SiO2 and HfO2; eps_s, eps_h: their static
relative permittivities normal to the film. EOT is the thickness of one
SiO2 layer having the same capacitance per area as the stack.
The lower electrode is grounded; the gate is the upper electrode.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.optimize import brentq

NM = 1e-9
t_s, t_h = 0.5 * NM, 2.0 * NM
eps_s, eps_h = 3.9, 20.0
bias = 0.5


def solve_poisson(layers, voltage, interface_charge=0.0, cells=40):
    """Finite-element potential and gate charge for (thickness, eps) layers.

    interface_charge is a free sheet charge on top of the first layer.
    """
    widths = np.concatenate([np.full(cells, t / cells) for t, _ in layers])
    eps = np.concatenate([np.full(cells, e) for _, e in layers])
    n = len(widths) + 1
    stiffness = np.zeros((n, n))
    for i, k in enumerate(epsilon_0 * eps / widths):
        stiffness[i:i + 2, i:i + 2] += k * np.array([[1, -1], [-1, 1]])
    source = np.zeros(n)
    if interface_charge:
        source[cells] = interface_charge
    phi = np.zeros(n)
    phi[-1] = voltage
    rhs = source[1:-1] - stiffness[1:-1, -1] * voltage
    phi[1:-1] = np.linalg.solve(stiffness[1:-1, 1:-1], rhs)
    gate_charge = stiffness[-1] @ phi
    return phi, gate_charge, widths


def numerical_eot(layers):
    """Match a single SiO2 layer to the numerical stack capacitance."""
    target = solve_poisson(layers, 1.0)[1]

    def mismatch(thickness_nm):
        trial = [(thickness_nm * NM, eps_s)]
        return solve_poisson(trial, 1.0)[1] / target - 1.0

    return brentq(mismatch, 0.1, 5.0, xtol=1e-12) * NM


def formula_eot(ts, th, eh):
    return ts + eps_s / eh * th


def close(a, b, rtol=1e-8):
    # Linear solves and root finding leave errors well below this bound.
    return np.isclose(a, b, rtol=rtol, atol=0.0)


stack = [(t_s, eps_s), (t_h, eps_h)]
eot = formula_eot(t_s, t_h, eps_h)
eot_num = numerical_eot(stack)
assert close(eot_num, eot)
assert close(numerical_eot(stack[::-1]), eot)

# Fields, voltage drops and charge from the numerical potential.
phi, charge, widths = solve_poisson(stack, bias)
fields = np.diff(phi) / widths
field_s, field_h = fields[0], fields[-1]
drop_s = phi[40]
drop_h = phi[-1] - phi[40]
capacitance = epsilon_0 * eps_s / eot
assert np.allclose(fields[:40], bias / eot, rtol=1e-8, atol=0)
assert np.allclose(fields[40:], bias * eps_s / (eps_h * eot),
                   rtol=1e-8, atol=0)
assert close(charge, capacitance * bias)
assert close(drop_s, bias * t_s / eot)
assert close(drop_h, bias * (eot - t_s) / eot)

# Vacuum fields of free and bound charge sheets, for unit gate charge.
# Fields are in units of gate charge / epsilon_0; upward is positive.


def sheet_fields(polarization, free):
    p_s, p_h = polarization
    sheets = np.array([-free - p_s, p_s - p_h, free + p_h])
    return np.array([(sheets[:i].sum() - sheets[i:].sum()) / 2
                     for i in (1, 2)])


chi = np.array([eps_s - 1, eps_h - 1])
external = sheet_fields((0.0, 0.0), 1.0)
response = np.column_stack([sheet_fields(p, 0.0) for p in np.eye(2)])
polar = np.linalg.solve(np.eye(2) - chi[:, None] * response, chi * external)
micro_fields = sheet_fields(polar, 1.0)
bound_fraction = polar[0] - polar[1]
micro_voltage = -(micro_fields @ np.array([t_s, t_h])) / epsilon_0
assert close(1 / micro_voltage, capacitance)
assert np.allclose(-polar, [1 - 1 / eps_s, 1 - 1 / eps_h], rtol=1e-10)
assert close(bound_fraction, 1 / eps_s - 1 / eps_h)

# One uniform layer of the full thickness with the effective permittivity.
total = t_s + t_h
eps_eff = eps_s * total / eot
assert close(solve_poisson([(total, eps_eff)], bias)[1], charge)
charge_oxide = solve_poisson([(total, eps_s)], bias)[1]
gain = charge / charge_oxide
assert close(gain, total / eot)

# Other permittivities and small thickness changes.
varied = {}
for eh in (16.0, 25.0, 1e5):
    varied[eh] = numerical_eot([(t_s, eps_s), (t_h, eh)])
    assert close(varied[eh], formula_eot(t_s, t_h, eh))
    assert varied[eh] > t_s
step = 0.1 * NM
rise_s = numerical_eot([(t_s + step, eps_s), (t_h, eps_h)]) - eot_num
rise_h = numerical_eot([(t_s, eps_s), (t_h + step, eps_h)]) - eot_num
assert close(rise_s, step, 1e-6)
assert close(rise_h, step * eps_s / eps_h, 1e-6)

# Fixed interface charge shifts the zero-charge voltage, not the slope.
number_density = 1e16
fixed = number_density * elementary_charge
q_low = solve_poisson(stack, 0.0, fixed)[1]
q_high = solve_poisson(stack, bias, fixed)[1]
slope = (q_high - q_low) / bias
shift = -q_low / slope
assert close(slope, capacitance)
assert close(shift, fixed * t_s / (epsilon_0 * eps_s))

print(f"SiO2 thickness: {t_s / NM:.3f} nm")
print(f"HfO2 thickness: {t_h / NM:.3f} nm")
print(f"SiO2 relative permittivity: {eps_s:.1f} (dimensionless)")
print(f"HfO2 relative permittivity: {eps_h:.1f} (dimensionless)")
print(f"Vacuum permittivity: {epsilon_0:.6e} F/m")
print(f"Permittivity ratio SiO2/HfO2: {eps_s / eps_h:.4f} (dimensionless)")
print(f"HfO2 contribution to EOT: {(eot - t_s) / NM:.4f} nm")
print(f"EOT from formula: {eot / NM:.6f} nm")
print(f"EOT from numerical matching: {eot_num / NM:.6f} nm")
print(f"Capacitance per area: {capacitance:.6f} F/m^2")
print(f"Capacitance per area, converted: {capacitance * 100:.4f} uF/cm^2")
print(f"Applied voltage: {bias:.3f} V")
print(f"Gate charge per area: {charge:.6f} C/m^2")
print(f"Field magnitude in SiO2: {field_s * NM:.4f} V/nm")
print(f"Field magnitude in HfO2: {field_h * NM:.4f} V/nm")
print(f"Field ratio SiO2/HfO2: {field_s / field_h:.4f} (dimensionless)")
print(f"Voltage across SiO2: {drop_s:.4f} V")
print(f"Voltage across HfO2: {drop_h:.4f} V")
print(f"Bound interface charge / gate charge: {bound_fraction:.4f}")
print(f"Bound interface charge: {bound_fraction * charge:.6f} C/m^2")
print(f"Total physical thickness: {total / NM:.3f} nm")
print(f"Effective stack permittivity: {eps_eff:.4f} (dimensionless)")
print(f"Capacitance gain over equally thick SiO2: {gain:.4f}")
print(f"EOT for HfO2 permittivity 16: {varied[16.0] / NM:.4f} nm")
print(f"EOT for HfO2 permittivity 25: {varied[25.0] / NM:.4f} nm")
print(f"Thickness added in each variation: {step / NM:.3f} nm")
print(f"EOT rise from added SiO2: {rise_s / NM:.4f} nm")
print(f"EOT rise from added HfO2: {rise_h / NM:.4f} nm")
print(f"Fixed interface number density: {number_density:.3e} 1/m^2")
print(f"Fixed interface charge: {fixed:.6e} C/m^2")
print(f"Zero-gate-charge voltage shift: {shift:.5f} V")
print(f"Differential capacitance with fixed charge: {slope:.6f} F/m^2")
print("verified")
```

Printed output:

```
SiO2 thickness: 0.500 nm
HfO2 thickness: 2.000 nm
SiO2 relative permittivity: 3.9 (dimensionless)
HfO2 relative permittivity: 20.0 (dimensionless)
Vacuum permittivity: 8.854188e-12 F/m
Permittivity ratio SiO2/HfO2: 0.1950 (dimensionless)
HfO2 contribution to EOT: 0.3900 nm
EOT from formula: 0.890000 nm
EOT from numerical matching: 0.890000 nm
Capacitance per area: 0.038799 F/m^2
Capacitance per area, converted: 3.8799 uF/cm^2
Applied voltage: 0.500 V
Gate charge per area: 0.019400 C/m^2
Field magnitude in SiO2: 0.5618 V/nm
Field magnitude in HfO2: 0.1096 V/nm
Field ratio SiO2/HfO2: 5.1282 (dimensionless)
Voltage across SiO2: 0.2809 V
Voltage across HfO2: 0.2191 V
Bound interface charge / gate charge: 0.2064
Bound interface charge: 0.004004 C/m^2
Total physical thickness: 2.500 nm
Effective stack permittivity: 10.9551 (dimensionless)
Capacitance gain over equally thick SiO2: 2.8090
EOT for HfO2 permittivity 16: 0.9875 nm
EOT for HfO2 permittivity 25: 0.8120 nm
Thickness added in each variation: 0.100 nm
EOT rise from added SiO2: 0.1000 nm
EOT rise from added HfO2: 0.0195 nm
Fixed interface number density: 1.000e+16 1/m^2
Fixed interface charge: 1.602177e-03 C/m^2
Zero-gate-charge voltage shift: 0.02320 V
Differential capacitance with fixed charge: 0.038799 F/m^2
verified
```
